# Gaussian width and potential alignment in charged-supercell corrections

A point defect of charge $q$ (in units of the elementary charge) is computed in a periodic supercell of volume $\Omega$ with lattice vectors $\mathbf R$ and reciprocal vectors $\mathbf G$. A uniform background neutralises the cell. The host is described by one dielectric constant $\varepsilon$. To remove the interaction of the defect with its images and the background, the defect charge is replaced by a Gaussian of standard deviation $\sigma$,

$$\rho_\sigma(\mathbf r)=\frac{q}{(2\pi\sigma^2)^{3/2}}e^{-r^2/2\sigma^2},\qquad \hat\rho_\sigma(\mathbf k)=q\,e^{-\sigma^2k^2/2}.$$

Two quantities enter the correction. The lattice energy $E_{\rm lat}=E_{\rm per}-E_{\rm iso}$ is the electrostatic energy of the periodic model minus that of one isolated Gaussian. The alignment constant is

$$C=\phi_{\rm def}(\mathbf r)-\phi_\sigma(\mathbf r),$$

taken at a fixed point $\mathbf r$ far from the defect and its images. Here $\phi_{\rm def}$ is the first-principles potential of the defect cell minus that of the bulk cell, and $\phi_\sigma$ is the periodic model potential. All potentials act on a positive test charge and average to zero over the cell. The corrected energy is

$$E_{\rm corr}=E_{\rm supercell}-E_{\rm lat}-qC.$$

The width $\sigma$ is a free choice, so it matters how $E_{\rm corr}$ depends on it. Hartree atomic units are used in the derivation; the example is in nm and eV.

## (a) Find $E_{\rm per}$, $E_{\rm iso}$ and $\phi_\sigma(\mathbf r)$.

**Solution.** Poisson's equation in the dielectric, $\nabla^2\phi=-4\pi\rho/\varepsilon$, gives each Fourier component of the potential as $4\pi/(\varepsilon G^2)$ times that of the charge. The periodic charge has components $\hat\rho_\sigma(\mathbf G)/\Omega$. The background cancels the $\mathbf G=0$ component, and the zero-average convention removes that component from the potential. Hence

$$\phi_\sigma(\mathbf r)=\frac{4\pi q}{\varepsilon\Omega}\sum_{\mathbf G\neq0}\frac{e^{-\sigma^2G^2/2}}{G^2}e^{i\mathbf G\cdot\mathbf r}.$$

The energy per cell is half the integral of charge times potential. The background contributes nothing, because it is uniform and $\phi_\sigma$ averages to zero. The Gaussian factor now appears twice:

$$E_{\rm per}=\frac{2\pi q^2}{\varepsilon\Omega}\sum_{\mathbf G\neq0}\frac{e^{-\sigma^2G^2}}{G^2}.$$

For the isolated charge the sum $\Omega^{-1}\sum_{\mathbf G}$ becomes $\int d^3k/(2\pi)^3$, with nothing left out:

$$E_{\rm iso}=\frac{2\pi q^2}{\varepsilon}\int\!\frac{d^3k}{(2\pi)^3}\frac{e^{-\sigma^2k^2}}{k^2}
=\frac{q^2}{\pi\varepsilon}\int_0^\infty\! e^{-\sigma^2k^2}dk=\frac{q^2}{2\sqrt\pi\,\varepsilon\sigma}.$$

## (b) How does the lattice energy depend on the width?

**Solution.** Differentiate with respect to $t=\sigma^2$. Each term yields a factor $-G^2$, which cancels the Coulomb denominator:

$$\frac{dE_{\rm per}}{dt}=-\frac{2\pi q^2}{\varepsilon\Omega}\sum_{\mathbf G\neq0}e^{-tG^2}
=\frac{2\pi q^2}{\varepsilon\Omega}-\frac{2\pi q^2}{\varepsilon\Omega}\sum_{\mathbf G}e^{-tG^2}.$$

In the second form the $\mathbf G=0$ term, equal to 1, has been added to the sum and compensated.

The full sum is turned into real space by Poisson summation. The periodic function $\sum_{\mathbf R}f(\mathbf r-\mathbf R)$ has Fourier coefficients $\hat f(\mathbf G)/\Omega$, so

$$\sum_{\mathbf G}\hat f(\mathbf G)e^{i\mathbf G\cdot\mathbf r}=\Omega\sum_{\mathbf R}f(\mathbf r-\mathbf R).$$

For $\hat f=e^{-tk^2}$ the function $f$ is a normalised Gaussian of variance $2t$. At $\mathbf r=0$,

$$\sum_{\mathbf G}e^{-tG^2}=\Omega\sum_{\mathbf R}\frac{e^{-R^2/4t}}{(4\pi t)^{3/2}}.$$

The $\mathbf R=0$ term contributes $-2\pi q^2/[\varepsilon(4\pi t)^{3/2}]=-q^2/(4\sqrt\pi\,\varepsilon t^{3/2})$ to $dE_{\rm per}/dt$. This equals $dE_{\rm iso}/dt$, as differentiating $q^2/(2\sqrt\pi\,\varepsilon t^{1/2})$ shows. It drops out of the difference:

$$\frac{dE_{\rm lat}}{dt}=\frac{2\pi q^2}{\varepsilon\Omega}-\frac{2\pi q^2}{\varepsilon}\sum_{\mathbf R\neq0}\frac{e^{-R^2/4t}}{(4\pi t)^{3/2}}.$$

The summand is the overlap integral of two normalised Gaussians of width $\sigma$ a distance $R$ apart.

To integrate from $0$ to $\sigma^2$, put $x=R/(2\sqrt s)$. Then $ds=-R^2dx/(2x^3)$ and $(4\pi s)^{-3/2}=x^3/(\pi^{3/2}R^3)$, so

$$\int_0^{\sigma^2}\frac{e^{-R^2/4s}}{(4\pi s)^{3/2}}ds=\frac{1}{2\pi^{3/2}R}\int_{R/2\sigma}^\infty e^{-x^2}dx=\frac{{\rm erfc}(R/2\sigma)}{4\pi R}.$$

With $E_{\rm pt}$ the limit of $E_{\rm lat}$ for a point charge,

$$E_{\rm lat}(\sigma)=E_{\rm pt}+\frac{2\pi q^2\sigma^2}{\varepsilon\Omega}-\frac{q^2}{2\varepsilon}\sum_{\mathbf R\neq0}\frac{{\rm erfc}(R/2\sigma)}{R}.$$

The quadratic term comes from the missing $\mathbf G=0$ component, that is, from the background. It depends on the cell volume and not on the cell shape.

## (c) How does the alignment constant depend on the width?

**Solution.** The same differentiation applied to $\phi_\sigma$ brings down $-G^2/2$:

$$\frac{d\phi_\sigma(\mathbf r)}{dt}=-\frac{2\pi q}{\varepsilon\Omega}\sum_{\mathbf G\neq0}e^{-tG^2/2}e^{i\mathbf G\cdot\mathbf r}
=\frac{2\pi q}{\varepsilon\Omega}-\frac{2\pi q}{\varepsilon}\sum_{\mathbf R}\frac{e^{-|\mathbf r-\mathbf R|^2/2t}}{(2\pi t)^{3/2}}.$$

The last sum is the normalised model density at the sampling point. Here $\mathbf R=0$ stays in the sum. The integral of part (b), with $s$ replaced by $s/2$, gives ${\rm erfc}(d/\sqrt2\sigma)/(2\pi d)$ for a Gaussian at distance $d$. Therefore

$$\phi_\sigma(\mathbf r)=\phi_{\rm pt}(\mathbf r)+\frac{2\pi q\sigma^2}{\varepsilon\Omega}-\frac q\varepsilon\sum_{\mathbf R}\frac{{\rm erfc}(|\mathbf r-\mathbf R|/\sqrt2\sigma)}{|\mathbf r-\mathbf R|}.$$

Outside the Gaussians, a positive model charge thus raises the potential when it is broadened. Broadening lowers the potential peaks at the charges, with $\varepsilon$ and the cell fixed, and the zero-average convention lifts the rest to compensate.

The potential $\phi_{\rm def}$ comes from the first-principles calculation and does not know $\sigma$. Hence $C$ changes by the opposite of the change in $\phi_\sigma$.

## (d) Combine the two results. Under what condition is $E_{\rm corr}$ independent of the width?

**Solution.** Let $\sigma^2$ change by $\Delta$. Apart from the erfc terms,

$$\delta E_{\rm lat}=+\frac{2\pi q^2\Delta}{\varepsilon\Omega},\qquad \delta(qC)=-\frac{2\pi q^2\Delta}{\varepsilon\Omega}.$$

The sum is unchanged, for either sign of $q$. With the erfc terms kept,

$$E_{\rm lat}+qC=\text{const}-\frac{q^2}{2\varepsilon}\sum_{\mathbf R\neq0}\frac{{\rm erfc}(R/2\sigma)}{R}+\frac{q^2}{\varepsilon}\sum_{\mathbf R}\frac{{\rm erfc}(|\mathbf r-\mathbf R|/\sqrt2\sigma)}{|\mathbf r-\mathbf R|}.$$

So there are two conditions. Neighbouring Gaussians must not overlap, which makes the first sum small. The sampling point must also lie outside every Gaussian, which makes the second small. Non-overlap alone is not enough if $C$ is read too near a defect. The cancellation holds up to these exponentially small terms.

Their leading exponents are $R_{\min}^2/4\sigma^2$ and $d^2/2\sigma^2$, with $d$ the distance from the sampling point to the nearest Gaussian centre. The second condition is the stricter one when $d<R_{\min}/\sqrt2$. In a cubic cell of side $L$ with the defect at the origin, the corner of the cell centred on it has $d=0.866L$, and the overlap of neighbours sets the limit. At a face centre $d=L/2$, and the sampling point sets it.

The potential is also often averaged over the plane $z=L/2$. Averaging $d\phi_\sigma/dt$ over a plane of area $A$ replaces the density by its one-dimensional form:

$$\frac{d\bar\phi_\sigma}{dt}=\frac{2\pi q}{\varepsilon\Omega}-\frac{2\pi q}{\varepsilon A}\sum_n\frac{e^{-(z-nL)^2/2t}}{\sqrt{2\pi t}}.$$

The constant is the same, but the tail has exponent $L^2/8\sigma^2$, as at the face centre.

The reciprocal sums were tested in a triclinic cell with $q=-2$ and $\varepsilon=8$. Between widths of 1.0 and 1.6 bohr, $E_{\rm lat}$ rises by $5.304\times10^{-4}$ hartree, while $E_{\rm lat}+qC$ changes by about $10^{-16}$ hartree, which is rounding. Between 1.0 and 5.0 bohr the sum changes by $-8.97\times10^{-5}$ hartree. There the energy and potential shifts each agree with the formulas including the erfc terms.

## (e) Is the width-independent value the right finite-size energy?

**Solution.** Independence of $\sigma$ does not by itself make the answer correct. Consider a compact defect charge $\rho(\mathbf r)$ in the same uniform dielectric, with total charge $q$, no dipole, and an isotropic second moment:

$$\int\rho\,r_ir_j\,d^3r=\frac Q3\delta_{ij},\qquad Q=\int\rho\,r^2d^3r.$$

Let $g(\mathbf u)$ be the zero-average periodic potential of a unit point charge, and $h(\mathbf u)=g(\mathbf u)-1/(\varepsilon u)$. Near the origin $h$ is smooth and even, and only the background is a source for it, so $\nabla^2h=4\pi/(\varepsilon\Omega)$. The true finite-size energy is

$$E_{\rm fs}=\frac12\iint\rho(\mathbf r)\rho(\mathbf r')\,h(\mathbf r-\mathbf r')\,d^3r\,d^3r'.$$

Expand $h$ to second order. The constant gives $\frac12q^2h(0)=E_{\rm pt}$. For the quadratic term, with $\mathbf u=\mathbf r-\mathbf r'$, the cross terms vanish without a dipole, and

$$\iint\rho\rho'u_iu_j\,d^3r\,d^3r'=2q\frac Q3\delta_{ij}.$$

Its contribution is

$$\frac12\cdot\frac12\sum_{ij}\partial_i\partial_jh(0)\,\frac{2qQ}{3}\delta_{ij}=\frac{qQ}{6}\nabla^2h(0)=\frac{2\pi qQ}{3\varepsilon\Omega}.$$

The potential far from the defect follows in the same way from $\phi_{\rm def}(\mathbf r)=\int\rho(\mathbf s)g(\mathbf r-\mathbf s)d^3s$. Since $\nabla^2g=4\pi/(\varepsilon\Omega)$ away from the charges,

$$\phi_{\rm def}(\mathbf r)=qg(\mathbf r)+\frac Q6\nabla^2g+\dots=\phi_{\rm pt}(\mathbf r)+\frac{2\pi Q}{3\varepsilon\Omega}+\dots$$

The Gaussian has $Q=3q\sigma^2$, which reproduces part (c). Subtracting, to this order $C=2\pi(Q-3q\sigma^2)/(3\varepsilon\Omega)$, and

$$E_{\rm lat}+qC=E_{\rm pt}+\frac{2\pi q^2\sigma^2}{\varepsilon\Omega}+\frac{2\pi q(Q-3q\sigma^2)}{3\varepsilon\Omega}=E_{\rm pt}+\frac{2\pi qQ}{3\varepsilon\Omega}.$$

This is $E_{\rm fs}$ to second order. The alignment term replaces the arbitrary second moment of the model by that of the defect.

The next term in the energy is of fourth order, because $h$ is even. By scaling, $h$ is $1/L$ times a function of $\mathbf u/L$, so this term falls as $L^{-5}$. The potential may have a third-order term, falling as $L^{-4}$. At the corner of a cubic cell it vanishes, because $g$ is even about that point.

## (f) Evaluate the correction for a doubly negative silicon vacancy in cubic SiC.

Take a 216-site cubic cell with the rough values $a=0.436$ nm and $\varepsilon=9.7$. Represent the defect charge by four equal Gaussian lobes of width 0.06 nm on the unrelaxed carbon neighbours, 0.1888 nm from the vacancy.

**Solution.** The side is $L=3a=1.308$ nm $=24.718$ bohr. For a cubic lattice $E_{\rm pt}=-\alpha q^2/(2\varepsilon L)$, with $\alpha=2.8373$ from the reciprocal sum; a real-space sum over neutral cubes agrees. Thus

$$E_{\rm pt}=-\frac{2.8373\times4}{2\times9.7\times24.718}=-0.02367\ \text{hartree}=-0.6440\ \text{eV}.$$

The second moment per unit charge is $Q/q=0.1888^2+3\times0.06^2=0.0464$ nm$^2$, and its term in the energy is 25.8 meV. The estimate of part (e) is therefore $-0.6440+0.0258=-0.6182$ eV.

The sums for several model widths, in eV, are:

| $\sigma$ (nm) | $E_{\rm lat}$ | $qC$, corner | sum, corner | sum, plane |
|---|---|---|---|---|
| 0.08 | −0.6334 | 0.0160 | −0.6174 | −0.6182 |
| 0.15 | −0.6065 | −0.0109 | −0.6174 | −0.6182 |
| 0.20 | −0.5773 | −0.0400 | −0.6174 | −0.6180 |
| 0.30 | −0.4968 | −0.1227 | −0.6195 | −0.6075 |
| 0.40 | −0.4077 | −0.2207 | −0.6284 | −0.5740 |

From 0.08 to 0.15 nm, $\Delta=0.0161$ nm$^2=5.75$ bohr$^2$, and the predicted shift is

$$\frac{2\pi\times4\times5.75}{9.7\times24.718^3}=9.86\times10^{-4}\ \text{hartree}=26.8\ \text{meV}.$$

The table has $E_{\rm lat}$ rising and $qC$ falling by this amount. To second order, the alignment term changes sign where $3\sigma^2=Q/q$, at $\sigma\approx0.124$ nm, where model and defect have equal second moments. The corner values cross zero slightly later, near 0.126 nm, because the corner potential also contains higher multipoles of the lobes.

The wide Gaussians show the two conditions of part (d). At 0.30 nm the corner sum has moved by −2.1 meV from its narrow-width value: overlap of neighbours dominates, and its term is negative. The plane sum has moved by +10.7 meV, because the Gaussians reach the sampling plane, and that term is positive. At 0.40 nm the shifts are −11 and +44 meV.

The finite-size energy of the lobes, computed directly, is −0.6187 eV. The narrow-width corner sum differs from it by 1.3 meV. In a cell of twice the side the difference is smaller by a factor of 33, close to the $2^5=32$ of the leading term. The plane sum differs by 0.4 meV. Between charge sheets the plane-averaged $g$ is quadratic in $z$, so this alignment has no higher-multipole error, and what remains is the higher-multipole energy of the lobes: −0.41 meV at fourth order and −0.03 meV at sixth.

The correction to add to the supercell energy is $-(E_{\rm lat}+qC)=+0.617$ eV.

## (g) Which errors does width-independence fail to reveal, and when does the cancellation itself fail?

**Solution.** *A wrong dielectric constant.* Both shifts contain the $\varepsilon$ of the model, so they cancel for any value put into it. With $\varepsilon$ too large by 5 % and the defect potential held fixed, the corner sum moves by 13 meV and remains independent of the width. A flat curve against $\sigma$ is therefore no evidence for $\varepsilon$.

*An anisotropic host.* With a dielectric tensor $\boldsymbol\varepsilon$, the Coulomb denominator is $\mathbf G\cdot\boldsymbol\varepsilon\mathbf G$. Choose the model charge $q\exp(-\sigma^2\mathbf G\cdot\boldsymbol\varepsilon\mathbf G/2\bar\varepsilon)$, with $\bar\varepsilon$ a fixed scalar. Differentiation then cancels the denominator as before, and the shifts are those of part (d) with $\varepsilon\to\bar\varepsilon$. A spherical Gaussian leaves the factor $G^2/(\mathbf G\cdot\boldsymbol\varepsilon\mathbf G)$, whose limit at $\mathbf G\to0$ depends on direction, and the argument fails. Take a tetragonal test cell with sides 20, 20 and 30 bohr, dielectric constant 12 along the long axis and 6 across it, and unit charge. With $\bar\varepsilon=(6^2\times12)^{1/3}=7.56$, between widths of 1.2 and 1.8 bohr the tensor-shaped Gaussian shifts $E_{\rm lat}$ by $1.25\times10^{-4}$ hartree and leaves only rounding error in the sum. What the spherical one leaves depends on the sampling point: $1.17\times10^{-5}$ hartree at the cell centre, but $1.6\times10^{-4}$ hartree, more than the shift itself, halfway to the next image along the long axis.

*Screening that depends on wave vector.* Let $1/\varepsilon(k)=1/\varepsilon+bk^2+\dots$ for the real host, while the model keeps the constant $\varepsilon$. The Coulomb kernel gains a short-range part $S(k)$ with $S(0)=4\pi b$. By Poisson summation, what survives far from the images is the missing $\mathbf G=0$ term. It changes the true energy by $-S(0)q^2/2\Omega=-2\pi bq^2/\Omega$ and the far potential by $-S(0)q/\Omega$, hence $qC$ by $-4\pi bq^2/\Omega$. The energy carries a factor one half that $qC$ does not. Apart from the higher-multipole difference of part (e), this leaves

$$E_{\rm fs}-(E_{\rm lat}+qC)=+\frac{2\pi bq^2}{\Omega},$$

whatever the width. For a size, take $\varepsilon(k)=1+[1/(\varepsilon-1)+k^2/\kappa^2]^{-1}$ with a rough $\kappa=1.1$ bohr$^{-1}$. Expanding $1/\varepsilon(k)$ to first order in $k^2$ gives $b=[(\varepsilon-1)/(\varepsilon\kappa)]^2=0.665$ bohr$^2$, and the error is 30 meV. A direct sum for a single Gaussian defect charge of width 0.06 nm confirms the formula within this screening model. The model describes electronic screening, however, while 9.7 includes the ions. If only an electronic part of 6.5 varies with $k$ in this way and the ionic part of 3.2 is held constant, $b$ falls to 0.27 bohr$^2$ and the error to 12 meV. The estimate gives an order of magnitude, not a correction to apply.

*The real case.* The example has the cell size and charge of a practical defect calculation, but its lobes and uniform dielectric stand in for a first-principles density and its screening. The value 9.7 includes the response of the ions. If the ions are held fixed, a rough electronic value of 6.5 applies, and the finite-size energy becomes −0.92 eV instead of −0.62 eV; of the effects sized here this is the largest. In 4H-SiC, with rough constants 9.7 and 10.0, a spherical Gaussian leaves 0.4 meV uncancelled between widths of 0.08 and 0.15 nm when $C$ is read at the centre of an orthogonal 128-site cell with the defect at its corner and the same charge; at the centre of the basal face it leaves 1.0 meV. Halfway to the next image along the hexagonal axis the sum moves by 6 meV, about 2 meV of it because the wider Gaussians reach that point and the rest from the anisotropy. These residues follow the small difference of the two constants: with 9.76 and 10.32 they become 0.7, 1.7 and 9.5 meV. A defect state that spreads through the cell breaks the assumption of a compact charge: no sampling point is then outside it, and the second-moment argument of part (e) no longer applies.

## Computed values

```
TRICLINIC TEST CELL (charge -2, eps 8, atomic units)
shift of E_lat, width 1.0 to 1.6 bohr: 5.303988e-04 hartree
  change left in E_lat + qC: -5.2e-17 hartree
  same, width 1.0 to 5.0 bohr (overlap): -8.970e-05 hartree
cubic lattice constant, reciprocal sum: 2.837297
cubic lattice constant, real-space cubes: 2.837299
EXAMPLE: Si vacancy, charge -2, cubic SiC, 216 sites
lattice constant (rough): 0.436 nm; eps (rough): 9.7
cell side: 1.308 nm = 24.718 bohr
lobe distance: 0.1888 nm; lobe width: 0.06 nm
corner distance from defect: 1.133 nm
point-charge lattice energy: -0.64403 eV
second-moment term of the defect: 25.810 meV
width nm | E_lat eV | qC corner eV | sum corner eV | sum plane eV
0.08 | -0.633361 | 0.015992 | -0.617369 | -0.618221
0.10 | -0.627359 | 0.009990 | -0.617369 | -0.618221
0.15 | -0.606519 | -0.010850 | -0.617369 | -0.618219
0.20 | -0.577347 | -0.040027 | -0.617374 | -0.617978
0.30 | -0.496797 | -0.122720 | -0.619517 | -0.607502
0.40 | -0.407693 | -0.220690 | -0.628383 | -0.574004
finite-size energy computed directly: -0.618654 eV
  in hartree: -0.0227351
correction to add to the supercell energy: 0.6174 eV
NEGLECTED EFFECTS
high multipoles, direct minus corner sum: -1.285 meV
  same in a cell of twice the side: -0.0388 meV
  ratio of the two: 33.1
model eps 5 % too large, change of corner sum: 13.33 meV
  its change from width 0.08 to 0.15 nm: -9.1e-07 meV
ions frozen, eps 6.5 (rough): finite-size energy -0.9232 eV
strong anisotropy (eps 6 and 12), shift of E_lat scale: 1.247e-04 hartree
  left over, tensor-shaped Gaussian: -9.5e-18 hartree
  left over, spherical Gaussian: 1.171e-05 hartree
4H-SiC (rough eps 9.7, 10.0), spherical, 0.08 to 0.15 nm: -0.378 meV
screening model: kappa 1.1 1/bohr (rough), slope b 0.6648 bohr^2
  width-independent error left by it: 30.11 meV
```
